# The Marcus Barrier from Two Crossing Parabolas of Equal Curvature: test program

```python
"""Result under test: two parabolas of equal curvature,
    E1(Q) = k Q^2 / 2,   E2(Q) = k (Q - D)^2 / 2 - released,
cross at height B = (released - lam)^2 / (4 lam) above the minimum of E1.
Q: mass-weighted coordinate; k: squared angular frequency; D: displacement;
lam = k D^2 / 2: relaxation energy; released: energy given out between the
two minima (positive if exothermic). Energies are in eV unless stated.
Example: hole capture by an oxide trap near silicon, rough typical inputs.
Unless stated, the hole starts at the silicon band edge at the interface, its
confinement energy is left out, and rates are per hole.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import ive

EV = const.e
KB = const.k / EV
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom
AMU_IN_ME = const.atomic_mass / const.m_e


def barrier(released, lam):
    return (released - lam) ** 2 / (4 * lam)


def curves(q, k, disp, released):
    return 0.5 * k * q**2, 0.5 * k * (q - disp) ** 2 - released


def classical_density(released, lam, kt):
    """Thermal probability density of zero gap, in 1/eV."""
    return np.exp(-barrier(released, lam) / kt) / np.sqrt(4 * np.pi * lam * kt)


def log_quantum_factor(released, lam, quantum, kt):
    """Log of thermal Franck-Condon factor for an integer quantum number change."""
    p = round(released / quantum)
    assert abs(p - released / quantum) < 1e-8
    s = lam / quantum
    n = 1 / np.expm1(quantum / kt)
    x = 2 * s * np.sqrt(n * (n + 1))
    return (-s * (2 * n + 1) + x + 0.5 * p * np.log((n + 1) / n)
            + np.log(ive(abs(p), x)))


# ---------------- inputs of the example (rough typical values) ----------------
quantum = 0.050          # vibrational quantum, eV
disp = 2.6               # displacement, amu^(1/2) angstrom
released_0 = -0.6        # released energy without field, eV
field = 5.0              # oxide field, MV/cm
depth = 1.0              # trap depth, nm
temperature = 400.0      # K
breakdown = 10.0         # rough breakdown field, MV/cm
kt = KB * temperature

# relaxation energy in atomic units, then in eV; SI evaluation as unit check
omega_au = quantum / HARTREE
disp_au = disp * np.sqrt(AMU_IN_ME) / BOHR
lam = 0.5 * omega_au**2 * disp_au**2 * HARTREE
omega_si = quantum * EV / const.hbar
disp_si = disp * np.sqrt(const.atomic_mass) * const.angstrom
assert abs(lam - 0.5 * omega_si**2 * disp_si**2 / EV) < 1e-7
k_ex = 2 * lam / disp**2
field_energy = field * 1e8 * depth * 1e-9     # eV for one elementary charge
released_f = released_0 + field_energy

# ---------------- test: crossing by root search, all regimes ----------------
for k, d, rel in [(0.6, 2.6, -0.1), (0.6, 2.6, -0.6), (0.3, 1.7, 0.2),
                  (0.3, 1.7, 1.1), (0.8, 1.2, -1.5)]:
    def gap(q):
        first, second = curves(q, k, d, rel)
        return second - first
    q_cross = brentq(gap, -50, 50, xtol=1e-13)
    relax = curves(0, k, d, rel)[1] - curves(d, k, d, rel)[1]
    height = curves(q_cross, k, d, rel)[0]
    assert abs(height - barrier(rel, relax)) < 1e-9
    assert abs(q_cross / d - (relax - rel) / (2 * relax)) < 1e-9
    reverse = height - curves(d, k, d, rel)[1]
    assert abs(reverse - (rel + relax) ** 2 / (4 * relax)) < 1e-9
    step = 1e-4
    heights = []
    for r in (rel - step, rel + step):
        root = brentq(lambda q: np.subtract(*curves(q, k, d, r)), -50, 50,
                      xtol=1e-13)
        heights.append(curves(root, k, d, r)[0])
    slope = (heights[1] - heights[0]) / (2 * step)
    assert abs(slope + q_cross / d) < 1e-6

# ---------------- test: lowest point of the seam in four modes ----------------
rng = np.random.default_rng(4)
a = rng.normal(size=(4, 4))
hess = a @ a.T + np.eye(4)
shift = rng.normal(size=4)
lam_many = 0.5 * shift @ hess @ shift
for ratio in (-0.4, 0.5, 1.6):
    rel = ratio * lam_many

    def e_first(q):
        return 0.5 * q @ hess @ q

    def e_second(q):
        return 0.5 * (q - shift) @ hess @ (q - shift) - rel

    res = minimize(e_first, rng.normal(size=4), method="SLSQP",
                   constraints={"type": "eq",
                                "fun": lambda q: e_second(q) - e_first(q)},
                   options={"ftol": 1e-13, "maxiter": 500})
    assert abs(e_second(res.x) - e_first(res.x)) < 1e-6
    assert abs(res.fun - barrier(rel, lam_many)) < 1e-5
    along = shift * (lam_many - rel) / (2 * lam_many)
    assert np.max(np.abs(res.x - along)) < 1e-3   # flat minimum: loose position

# ---------------- test: Boltzmann density at zero gap ----------------
q = np.linspace(-3 * disp, 4 * disp, 400001)
first, second = curves(q, k_ex, disp, released_f)
width = 0.002   # narrow Gaussian in place of the delta function
delta = np.exp(-0.5 * ((second - first) / width) ** 2)
delta /= width * np.sqrt(2 * np.pi)
weight = np.exp(-first / kt)
sampled = np.sum(weight * delta) / np.sum(weight)
assert abs(sampled / classical_density(released_f, lam, kt) - 1) < 3e-3

# ---------------- test: maxima of the lower adiabatic curve ----------------
x = np.linspace(-3, 4, 700001)
coupling_test = 0.005
for ratio, expected in [(0.4, 1), (-0.5, 1), (1.5, 0)]:
    first, second = curves(x, 4.0, 1.0, 2.0 * ratio)   # relaxation energy 2 eV
    lower = 0.5 * (first + second) - np.sqrt(
        0.25 * (first - second) ** 2 + coupling_test**2)
    tops = np.where((lower[1:-1] > lower[:-2]) & (lower[1:-1] > lower[2:]))[0]
    assert len(tops) == expected
    if expected:
        estimate = barrier(2.0 * ratio, 2.0)
        estimate -= coupling_test * np.sqrt(1 - ratio**2)
        assert abs(lower[tops[0] + 1] - estimate) < 2e-5

# ---------------- test: quantum factor from diagonalised oscillators ----------
size = 400
levels = np.arange(size)
q_off = np.sqrt(levels[1:] / (2 * omega_au))
diag = omega_au * (levels + 0.5) + 0.5 * omega_au**2 * disp_au**2
values, vectors = eigh_tridiagonal(diag, -omega_au**2 * disp_au * q_off)
assert np.max(np.abs(values[:60] / omega_au - levels[:60] - 0.5)) < 1e-8
mean_quanta = np.sum(levels * vectors[0] ** 2)
assert abs(mean_quanta - lam / quantum) < 1e-5
for rel in (released_f, released_0):
    p = round(rel / quantum)
    total = 0.0
    for n in range(81):
        if n + p >= 0:
            prob = -np.expm1(-quantum / kt) * np.exp(-n * quantum / kt)
            total += prob * vectors[n, n + p] ** 2
    assert abs(total / np.exp(log_quantum_factor(rel, lam, quantum, kt)) - 1) < 1e-6
    small = 0.002   # soft vibration: classical limit at unchanged lam
    soft = np.exp(log_quantum_factor(rel, lam, small, kt)) / small
    assert abs(soft / classical_density(rel, lam, kt) - 1) < 0.01

# ---------------- worked example ----------------
b0 = barrier(released_0, lam)
bf = barrier(released_f, lam)
ratio_cross = (lam - released_f) / (2 * lam)
speed_classical = np.exp((b0 - bf) / kt)


def quantum_ratio(rel, temp):
    t = KB * temp
    return (np.exp(log_quantum_factor(rel, lam, quantum, t)) / quantum
            / classical_density(rel, lam, t))


def activation(rel, temp):
    """Arrhenius energy after removing the classical T^(-1/2) prefactor."""
    beta = 1 / (KB * temp)
    h = 1e-3 * beta
    logs = [log_quantum_factor(rel, lam, quantum, 1 / b) - 0.5 * np.log(b)
            for b in (beta - h, beta + h)]
    return -(logs[1] - logs[0]) / (2 * h)


speed_quantum = np.exp(log_quantum_factor(released_f, lam, quantum, kt)
                       - log_quantum_factor(released_0, lam, quantum, kt))


def unequal_barrier(final_quantum):
    kf = k_ex * (final_quantum / quantum) ** 2
    roots = np.roots([0.5 * (kf - k_ex), -kf * disp,
                      0.5 * kf * disp**2 - released_f])
    assert np.max(np.abs(np.imag(roots))) < 1e-10
    return np.min(0.5 * k_ex * np.real(roots) ** 2)


soft_b = unequal_barrier(0.9 * quantum)
stiff_b = unequal_barrier(1.1 * quantum)
lam_spread = 0.3

eps_si, eps_ox = 11.7, 3.9     # rough static relative permittivities
image = (const.e / (16 * np.pi * const.epsilon_0 * eps_ox * depth * 1e-9)
         * (eps_si - eps_ox) / (eps_si + eps_ox))
image_change = barrier(released_f + image, lam) - bf
coupling = 0.010               # generous guess for a trap this deep, eV
coupling_drop = coupling * np.sqrt(1 - (released_f / lam) ** 2)

hole_barrier, tunnel_mass = 4.5, 0.4     # rough: eV, electron masses


def tunnel_factor(f):
    def kappa(z):   # z in nm, result in 1/nm
        energy = (hole_barrier - 0.1 * f * z) * EV
        return np.sqrt(2 * tunnel_mass * const.m_e * energy) / const.hbar * 1e-9
    return np.exp(-2 * quad(kappa, 0, depth)[0])


sheet = const.epsilon_0 * eps_ox * field * 1e8 / const.e      # 1/m^2
dos_mass = 0.5                                                # rough
dos = dos_mass * const.m_e / (np.pi * const.hbar**2) * EV     # 1/(m^2 eV)
fermi = kt * np.log(np.expm1(sheet / (dos * kt)))


def occupation(e):
    return 1 / (np.exp((e - fermi) / kt) + 1)


filled = quad(occupation, 0, 1.5)[0]
assert abs(filled * dos / sheet - 1) < 1e-6
hot = quad(lambda e: occupation(e) * classical_density(released_f + e, lam, kt),
           0, 1.5)[0]
carrier_factor = hot / (filled * classical_density(released_f, lam, kt))

print("INPUTS (rough typical values)")
print(f"vibrational quantum: {quantum:.3f} eV")
print(f"displacement D: {disp:.2f} amu^(1/2) angstrom")
print(f"released energy, no field: {released_0:.2f} eV")
print(f"oxide field: {field:.1f} MV/cm")
print(f"trap depth: {depth:.1f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kt:.5f} eV")
print("MODEL RESULTS")
print(f"relaxation energy: {lam:.4f} eV")
print(f"Huang-Rhys factor S: {lam / quantum:.2f}")
print(f"field energy: {field_energy:.3f} eV")
print(f"released energy, with field: {released_f:.3f} eV")
print(f"crossing Q*/D, with field: {ratio_cross:.4f}")
print(f"crossing Q*, with field: {ratio_cross * disp:.3f} amu^(1/2) angstrom")
print(f"barrier, no field: {b0:.4f} eV")
print(f"barrier, with field: {bf:.4f} eV")
print(f"barrier, with field: {bf / HARTREE:.5f} hartree")
print(f"reverse barrier, with field: {bf + released_f:.4f} eV")
print(f"slope dB/d(released), with field: {-ratio_cross:.4f}")
print(f"classical speed-up by field: {speed_classical:.3e}")
print("NEGLECTED EFFECTS (with field unless stated)")
print(f"quantum/classical rate at 400 K: {quantum_ratio(released_f, 400):.3f}")
print(f"quantum/classical rate at 300 K: {quantum_ratio(released_f, 300):.3f}")
print(f"quantum activation energy at 400 K: {activation(released_f, 400):.4f} eV")
print(f"quantum activation energy at 300 K: {activation(released_f, 300):.4f} eV")
print(f"quantum speed-up by field at 400 K: {speed_quantum:.3e}")
print(f"barrier, final quantum 10% lower: {soft_b:.4f} eV")
print(f"barrier, final quantum 10% higher: {stiff_b:.4f} eV")
print(f"assumed spread of relaxation energy: +/- {lam_spread:.2f} eV")
print(f"barrier at lower end of spread: {barrier(released_f, lam - lam_spread):.4f} eV")
print(f"barrier at upper end of spread: {barrier(released_f, lam + lam_spread):.4f} eV")
print(f"permittivities silicon, oxide: {eps_si:.1f}, {eps_ox:.1f}")
print(f"image energy gain, dielectric silicon without gate: {image:.4f} eV")
print(f"barrier change by image energy: {image_change:.4f} eV")
print(f"assumed electronic coupling: {coupling:.3f} eV")
print(f"drop of adiabatic maximum by coupling: {coupling_drop:.4f} eV")
print(f"hole barrier of oxide: {hole_barrier:.1f} eV")
print(f"hole tunnelling mass: {tunnel_mass:.1f} m_e")
print(f"hole tunnelling factor, no field: {tunnel_factor(0):.3e}")
print(f"hole tunnelling factor, with field: {tunnel_factor(field):.3e}")
print(f"hole sheet density, upper bound: {sheet * 1e-4:.3e} 1/cm2")
print(f"hole density-of-states mass: {dos_mass:.1f} m_e")
print(f"hole Fermi energy from lowest subband edge: {fermi:.4f} eV")
print(f"rate factor from band filling, without confinement energy: {carrier_factor:.3f}")
print(f"rough oxide breakdown field: {breakdown:.0f} MV/cm")
print(f"field / breakdown field: {field / breakdown:.2f}")
print("tests ok")
```

It prints:

```
INPUTS (rough typical values)
vibrational quantum: 0.050 eV
displacement D: 2.60 amu^(1/2) angstrom
released energy, no field: -0.60 eV
oxide field: 5.0 MV/cm
trap depth: 1.0 nm
temperature: 400 K
thermal energy kT: 0.03447 eV
MODEL RESULTS
relaxation energy: 2.0215 eV
Huang-Rhys factor S: 40.43
field energy: 0.500 eV
released energy, with field: -0.100 eV
crossing Q*/D, with field: 0.5247
crossing Q*, with field: 1.364 amu^(1/2) angstrom
barrier, no field: 0.8499 eV
barrier, with field: 0.5566 eV
barrier, with field: 0.02045 hartree
reverse barrier, with field: 0.4566 eV
slope dB/d(released), with field: -0.5247
classical speed-up by field: 4.957e+03
NEGLECTED EFFECTS (with field unless stated)
quantum/classical rate at 400 K: 1.920
quantum/classical rate at 300 K: 4.323
quantum activation energy at 400 K: 0.4929 eV
quantum activation energy at 300 K: 0.4515 eV
quantum speed-up by field at 400 K: 5.589e+03
barrier, final quantum 10% lower: 0.5076 eV
barrier, final quantum 10% higher: 0.6034 eV
assumed spread of relaxation energy: +/- 0.30 eV
barrier at lower end of spread: 0.4818 eV
barrier at upper end of spread: 0.6314 eV
permittivities silicon, oxide: 11.7, 3.9
image energy gain, dielectric silicon without gate: 0.0462 eV
barrier change by image energy: -0.0240 eV
assumed electronic coupling: 0.010 eV
drop of adiabatic maximum by coupling: 0.0100 eV
hole barrier of oxide: 4.5 eV
hole tunnelling mass: 0.4 m_e
hole tunnelling factor, no field: 1.071e-06
hole tunnelling factor, with field: 1.581e-06
hole sheet density, upper bound: 1.078e+13 1/cm2
hole density-of-states mass: 0.5 m_e
hole Fermi energy from lowest subband edge: 0.0429 eV
rate factor from band filling, without confinement energy: 2.725
rough oxide breakdown field: 10 MV/cm
field / breakdown field: 0.50
tests ok
```
